# Choosing the regularisation weight for depth profiles from angle-resolved photoemission: a program that tests the result

```python
"""Depth profiling by angle-resolved photoemission: regularised inversion.

Result under test: the apparent fraction of species A at emission angle theta is
    y = integral of c(z) p exp(-p z) dz,   p = 1/(lam cos(theta)),
its Tikhonov inverse is a finite sum of the kernels (clipped if 0<=c<=1 is
imposed), and its singular values limit the depth features that can be seen.
Symbols: c volume fraction of A, z depth (nm), lam attenuation length (nm),
sig standard error of y, alpha regularisation weight (1/nm), d film thickness,
w full width of a linearly graded interface, s singular values (nm^-1/2).
"""
import numpy as np
import mpmath as mp
from scipy.integrate import quad
from scipy.optimize import brentq, linprog, lsq_linear, minimize_scalar
from scipy.stats import norm

rng = np.random.default_rng(7)
angles = np.arange(0.0, 61.0, 10.0)
lam, d, sig, tau2 = 2.5, 3.0, 0.01, 1.0
alpha = 1.0 / tau2
p = 1.0 / (lam * np.cos(np.radians(angles)))
m = len(p)


def kernel(rates, depth):
    return rates[:, None] * np.exp(-np.outer(rates, depth))


def buried(rates, thickness, width):
    """Apparent fraction of B below a linearly graded interface."""
    x = rates * width / 2
    return np.exp(-rates * thickness) * np.sinh(x) / x


# Forward model: raw intensities with arbitrary transmission and sensitivities
for rate, transmission in zip(p, np.linspace(1.0, 0.3, m)):
    for width in (1.0, 4.0):
        def fraction(z):
            return min(1.0, max(0.0, 0.5 - (z - d) / width))
        cuts = [0.0, d - width / 2, d + width / 2, 80.0]
        raw_a = raw_b = 0.0
        for lo, hi in zip(cuts[:-1], cuts[1:]):
            raw_a += 1.7 * transmission * quad(
                lambda z: fraction(z) * np.exp(-rate * z), lo, hi)[0]
            raw_b += 0.6 * transmission * quad(
                lambda z: (1 - fraction(z)) * np.exp(-rate * z), lo, hi)[0]
        apparent = (raw_a / 1.7) / (raw_a / 1.7 + raw_b / 0.6)
        assert abs(apparent - 1 + buried(np.array([rate]), d, width)[0]) < 1e-6

y_true = 1 - np.exp(-p * d)
y_noisy = y_true + sig * rng.normal(size=m)

# Singular system from the closed-form Gram matrix, in high precision
mp.mp.dps = 40
gram_mp = mp.matrix(m, m)
for i in range(m):
    for j in range(m):
        pi, pj = mp.mpf(float(p[i])), mp.mpf(float(p[j]))
        gram_mp[i, j] = pi * pj / (pi + pj) / mp.mpf(sig) ** 2
eigenvalues, eigenvectors = mp.eigsy(gram_mp)
order = sorted(range(m), key=lambda k: -eigenvalues[k])
s = np.array([float(mp.sqrt(eigenvalues[k])) for k in order])
U = np.array([[float(eigenvectors[i, k]) for k in order] for i in range(m)])
gram = np.outer(p, p) / (p[:, None] + p[None, :])

# Independent road: singular values of the kernel sampled by quadrature
nodes, weights = np.polynomial.legendre.leggauss(200)
zq, wq = 50 * (nodes + 1), 50 * weights
sampled = kernel(p, zq) * np.sqrt(wq) / sig
assert np.allclose(np.linalg.svd(sampled, compute_uv=False), s, rtol=1e-5)


def singular_functions(depth):
    return (U.T @ kernel(p, depth)) / sig / s[:, None]


vq = singular_functions(zq)[:4]
assert np.allclose((vq * wq) @ vq.T, np.eye(4), atol=1e-7)
z_fine = np.arange(0.0, 40.0, 0.005)
v_fine = singular_functions(z_fine)
zeros = []
for k in range(4):
    change = np.where(v_fine[k, :-1] * v_fine[k, 1:] < 0)[0]
    zeros.append(z_fine[change] + 0.0025)
    assert len(change) == k
peak = np.max(np.abs(v_fine), axis=1)
visibility = s / peak

# Distance of one exponential kernel from the span of others
q_test = np.array([0.42, 0.5, 0.65])
target = 0.8 * np.exp(-0.8 * zq) * np.sqrt(wq)
basis = (np.exp(-np.outer(q_test, zq)) * np.sqrt(wq)).T
rest = target - basis @ np.linalg.lstsq(basis, target, rcond=None)[0]
formula = 0.4 * np.prod(((0.8 - q_test) / (0.8 + q_test)) ** 2)
assert abs(rest @ rest / formula - 1) < 1e-6


def tail_bound(rates, error, n):
    """Bound on the root sum of squares of all singular values after the n-th."""
    ell = np.arange(1, n + 1)
    half_log = 0.5 * np.log(rates.max() / rates.min())
    centre = np.sqrt(rates.max() * rates.min())
    q = centre * np.exp(half_log * np.cos((2 * ell - 1) * np.pi / (2 * n)))
    ratio = (rates[:, None] - q) / (rates[:, None] + q)
    return np.sqrt(np.sum(rates / 2 * np.prod(ratio ** 2, axis=1))) / error


bounds_tail = [tail_bound(p, sig, n) for n in range(1, m)]
for n in range(1, m):
    assert np.sqrt(np.sum(s[n:] ** 2)) <= bounds_tail[n - 1]

# Many more angles in the same range at the same total counting time
p_dense = 1 / (lam * np.cos(np.radians(np.linspace(0, 60, 61))))
sig_dense = sig * np.sqrt(61 / m)
s_dense = np.linalg.svd(kernel(p_dense, zq) * np.sqrt(wq) / sig_dense,
                        compute_uv=False)
for n in range(1, 5):
    tail = np.sqrt(np.sum(s_dense[n:] ** 2))
    assert tail <= tail_bound(p_dense, sig_dense, n)
assert s_dense[2] < 1.2 * s[2]

# Free Tikhonov solution: kernel sum against brute-force least squares
ridge = gram + alpha * sig ** 2 * np.eye(m)
coef = np.linalg.solve(ridge, y_noisy)
stacked = np.vstack([sampled, np.sqrt(alpha) * np.eye(len(zq))])
right = np.concatenate([y_noisy / sig, np.zeros(len(zq))])
brute = np.linalg.lstsq(stacked, right, rcond=None)[0] / np.sqrt(wq)
assert np.allclose(brute, coef @ kernel(p, zq), atol=1e-7)
filters = s ** 2 / (s ** 2 + alpha)
spectral = (filters * (U.T @ y_noisy) / sig / s) @ singular_functions(zq)
assert np.allclose(spectral, brute, atol=1e-6)

# The filter of least expected error, and the error budget by simulation
for value in s[:4]:
    best = minimize_scalar(lambda f: (1 - f) ** 2 * tau2 + f ** 2 / value ** 2,
                           bounds=(0, 1), method="bounded",
                           options={"xatol": 1e-10}).x
    assert abs(best - value ** 2 / (value ** 2 + 1 / tau2)) < 1e-5
b = (U.T @ y_true) / sig / s
outside = d - np.sum(b ** 2)
bias = np.sum((1 - filters) ** 2 * b ** 2)
noise = np.sum(filters ** 2 / s ** 2)
z_mid = np.arange(0.01, 30, 0.02)
draws = y_true + sig * rng.normal(size=(4000, m))
estimates = np.linalg.solve(ridge, draws.T).T @ kernel(p, z_mid)
errors = np.sum((estimates - (z_mid < d)) ** 2, axis=1) * 0.02
assert abs(errors.mean() / (outside + bias + noise) - 1) < 0.05

# Bounded solution on bins: clipped kernel sum found by damped Newton steps
edges = np.linspace(0, 30, 301)
h = edges[1] - edges[0]
centres = 0.5 * (edges[1:] + edges[:-1])
A = np.exp(-np.outer(p, edges[:-1])) - np.exp(-np.outer(p, edges[1:]))


def bounded_profile(data):
    small = alpha * sig ** 2

    def dual(a):
        t = A.T @ a / h
        psi = np.where(t < 0, 0, np.where(t < 1, t ** 2 / 2, t - 0.5))
        return small / 2 * a @ a + h * psi.sum() - data @ a

    a = np.linalg.solve(A @ A.T / h + small * np.eye(m), data)
    for _ in range(200):
        t = A.T @ a / h
        grad = small * a + A @ np.clip(t, 0, 1) - data
        if np.linalg.norm(grad) < 1e-10:
            break
        free = A[:, (t > 0) & (t < 1)]
        step = -np.linalg.solve(free @ free.T / h + small * np.eye(m), grad)
        size, start = 1.0, dual(a)
        while (dual(a + size * step) > start + 1e-4 * size * grad @ step + 1e-12
               and size > 1e-12):
            size /= 2
        a = a + size * step
    assert np.linalg.norm(grad) < 1e-9
    return np.clip(A.T @ a / h, 0, 1)


c_bounded = bounded_profile(y_noisy)
direct = lsq_linear(np.vstack([A / sig, np.sqrt(alpha * h) * np.eye(len(h * centres))]),
                    np.concatenate([y_noisy / sig, np.zeros(len(centres))]),
                    bounds=(0, 1), tol=1e-12, max_iter=500)
# The reference solver stays strictly inside the bounds, hence the tolerance
assert np.max(np.abs(direct.x - c_bounded)) < 1e-2
c_free = coef @ kernel(p, centres)
chi_free = np.sum(((y_noisy - gram @ coef) / sig) ** 2)
chi_bounded = np.sum(((y_noisy - A @ c_bounded) / sig) ** 2)

# Probability of confusing two profiles, by simulated nearest-data decisions
y_graded = 1 - buried(p, d, 2.0)
gap = np.linalg.norm((y_graded - y_true) / sig)
trial = y_true + sig * rng.normal(size=(200000, m))
wrong = np.mean(np.sum((trial - y_graded) ** 2, axis=1)
                < np.sum((trial - y_true) ** 2, axis=1))
assert abs(wrong - norm.cdf(-gap / 2)) < 0.005


def fit_film(b_fraction):
    """Best abrupt film: thickness and remaining misfit in standard errors."""
    fit = minimize_scalar(
        lambda t: np.sum(((b_fraction - np.exp(-p * t)) / sig) ** 2),
        bounds=(0.5, 6.0), method="bounded", options={"xatol": 1e-9})
    return fit.x, np.sqrt(fit.fun)


w_limit = brentq(lambda w: fit_film(buried(p, d, w))[1] - 3, 1.0, 6.0)

# Range of slab composition over all legal profiles that fit within sig
ranges = []
A_ub = np.vstack([A, -A])
b_ub = np.concatenate([y_true + sig, -(y_true - sig)])
for top in range(5):
    mean = np.where((centres > top) & (centres < top + 1), h, 0.0)
    limits = []
    for sign in (1, -1):
        lp = linprog(sign * mean, A_ub=A_ub, b_ub=b_ub, bounds=(0, 1),
                     method="highs")
        assert lp.status == 0
        mult = np.minimum(lp.ineqlin.marginals, 0)
        certificate = b_ub @ mult + np.sum(
            np.minimum(0, sign * mean - A_ub.T @ mult))
        assert abs(certificate - lp.fun) < 1e-5
        limits.append(sign * lp.fun)
    truth = float(top + 1 <= d)
    assert limits[0] - 1e-6 <= truth <= limits[1] + 1e-6
    ranges.append((top, truth, limits[0], limits[1]))


# Neglected effects, sized by the thickness a user would wrongly report
def scattered_fraction(cosine, albedo, count=300000):
    """Share of reversed-path collisions below d with isotropic scattering."""
    depth = np.zeros(count)
    direction = np.full(count, cosine)
    total = deep = 0
    while len(depth):
        depth = depth + direction * rng.exponential(lam * (1 - albedo), len(depth))
        depth = depth[depth > 0]
        total += len(depth)
        deep += np.count_nonzero(depth > d)
        depth = depth[rng.random(len(depth)) < albedo]
        direction = rng.uniform(-1, 1, len(depth))
    return deep / total


cosines = np.cos(np.radians(angles))
straight = np.exp(-p * d)
assert abs(scattered_fraction(cosines[3], 0.0) - straight[3]) < 0.005
elastic = np.array([scattered_fraction(mu, 0.2) for mu in cosines])
spread = np.radians(angles[:, None] + np.linspace(-5, 5, 41))
acceptance = np.mean(np.exp(-d / (lam * np.cos(spread))), axis=1)
b_signal = np.exp(-p * d / 1.1)
mismatch = b_signal / (b_signal + 1 - straight)

print(f"attenuation length {lam} nm, film thickness {d} nm")
print(f"error of y {sig}, prior tau^2 {tau2} nm, alpha {alpha} 1/nm")
print("angle (deg), p (1/nm), y exact, y noisy")
for row in zip(angles, p, y_true, y_noisy):
    print("  %4.0f  %.4f  %.4f  %.4f" % row)
print("k, s_k (nm^-1/2), max|v_k| (nm^-1/2), D_k, filter f_k")
for k in range(m):
    print(f"  {k+1}  {s[k]:.3e}  {peak[k]:.3f}  {visibility[k]:.3e}  {filters[k]:.3e}")
for k in range(1, 4):
    print(f"zeros of v_{k+1} (nm):", " ".join(f"{x:.2f}" for x in zeros[k]))
print("bound on s_2..s_5 (nm^-1/2):", " ".join(f"{x:.3g}" for x in bounds_tail[:4]))
print("61 angles, same time, s_1..s_4 (nm^-1/2):",
      " ".join(f"{x:.3g}" for x in s_dense[:4]))
print("features with D_k >= 3:", np.sum(visibility >= 3),
      "; with error 0.001:", np.sum(10 * visibility >= 3))
print(f"effective number of parameters, sum f_k: {filters.sum():.3f}")
print(f"mean-square error (nm): outside {outside:.3f}, bias {bias:.3f}, noise {noise:.3f}")
print(f"simulated mean-square error: {errors.mean():.3f} nm")
print("depth (nm), true c, free c, bounded c")
for depth in (0.25, 1.05, 2.05, 2.95, 4.05, 6.05):
    n = int(depth / h)
    print(f"  {centres[n]:.2f}  {float(centres[n] < d):.0f}  {c_free[n]:.3f}  {c_bounded[n]:.3f}")
print(f"chi-square: free {chi_free:.2f}, bounded {chi_bounded:.2f}, {m} data")
print(f"integral of c (nm): free {coef.sum():.3f}, bounded {h*c_bounded.sum():.3f}")
print(f"abrupt vs 2 nm graded, same d: D {gap:.2f}, confusion {norm.cdf(-gap/2):.3f}, simulated {wrong:.3f}")
print("graded width (nm), refitted abrupt d (nm), remaining D")
for width in (1.0, 2.0, 4.0):
    print("  %.1f  %.3f  %.3f" % ((width,) + fit_film(buried(p, d, width))))
print(f"width at which remaining D reaches 3: {w_limit:.2f} nm")
print("slab top (nm), true mean c, least, greatest")
for row in ranges:
    print("  %d  %.0f  %.3f  %.3f" % row)
print("neglected effect: largest shift of y, false d (nm), remaining D")
for label, data in (("acceptance +-5 deg", acceptance),
                    ("lambda of B 10% longer", mismatch),
                    ("elastic, albedo 0.2", elastic)):
    wrong_d, left = fit_film(data)
    print(f"  {label}: {np.max(np.abs(data-straight)):.4f}  {wrong_d:.3f}  {left:.2f}")
print("success")
```

Running it gives:

```
attenuation length 2.5 nm, film thickness 3.0 nm
error of y 0.01, prior tau^2 1.0 nm, alpha 1.0 1/nm
angle (deg), p (1/nm), y exact, y noisy
     0  0.4000  0.6988  0.6988
    10  0.4062  0.7043  0.7073
    20  0.4257  0.7211  0.7184
    30  0.4619  0.7498  0.7409
    40  0.5222  0.7912  0.7867
    50  0.6223  0.8454  0.8355
    60  0.8000  0.9093  0.9099
k, s_k (nm^-1/2), max|v_k| (nm^-1/2), D_k, filter f_k
  1  1.338e+02  1.052  1.271e+02  9.999e-01
  2  1.698e+01  1.124  1.511e+01  9.965e-01
  3  1.584e+00  1.078  1.469e+00  7.150e-01
  4  1.195e-01  1.031  1.158e-01  1.407e-02
  5  6.648e-03  0.985  6.747e-03  4.420e-05
  6  2.334e-04  0.943  2.475e-04  5.447e-08
  7  3.393e-06  0.905  3.747e-06  1.151e-11
zeros of v_2 (nm): 0.89
zeros of v_3 (nm): 0.50 2.99
zeros of v_4 (nm): 0.36 2.00 5.62
bound on s_2..s_5 (nm^-1/2): 17.6 1.62 0.137 0.011
61 angles, same time, s_1..s_4 (nm^-1/2): 132 14.2 1.27 0.111
features with D_k >= 3: 2 ; with error 0.001: 3
effective number of parameters, sum f_k: 2.726
mean-square error (nm): outside 0.207, bias 0.119, noise 0.221
simulated mean-square error: 0.543 nm
depth (nm), true c, free c, bounded c
  0.25  1  1.216  1.000
  1.05  1  0.883  1.000
  2.05  1  0.627  1.000
  2.95  1  0.472  0.437
  4.05  0  0.336  0.000
  6.05  0  0.180  0.028
chi-square: free 0.40, bounded 1.13, 7 data
integral of c (nm): free 3.867, bounded 3.568
abrupt vs 2 nm graded, same d: D 2.41, confusion 0.114, simulated 0.114
graded width (nm), refitted abrupt d (nm), remaining D
  1.0  2.980  0.130
  2.0  2.920  0.534
  4.0  2.682  2.348
width at which remaining D reaches 3: 4.45 nm
slab top (nm), true mean c, least, greatest
  0  1  0.928  1.000
  1  1  0.787  1.000
  2  1  0.384  1.000
  3  0  0.000  0.939
  4  0  0.000  0.802
neglected effect: largest shift of y, false d (nm), remaining D
  acceptance +-5 deg: 0.0006  3.004  0.04
  lambda of B 10% longer: 0.0245  2.796  0.56
  elastic, albedo 0.2: 0.0569  3.501  1.03
success
```
